# Displacement Derivative of an Exchange Constant from Forces in Four Spin States: a numerical check

```python
# Four-state force method for the derivative of one exchange constant.
# Result under test, for E = E0 + sum_{i<j} J_ij S_i.S_j and F = -dE/du:
#   dJ_12/du = -[F(++) - F(+-) - F(-+) + F(--)] / (4 S^2)
# with all other spins and the geometry held fixed.
# The forces come from an electronic chain model (no J is put in):
# metals with one orbital in a local exchange field, ligands with px, py.
# Spin 1 is metal P, spin 2 is metal Q; the ligand with index P bridges them.
# Lengths in nm, energies in eV inside the program.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const

N = 8                    # metals (and ligands) in the periodic chain
P, Q = 2, 3
SPIN = 2.0
A_LAT = 0.39             # metal-metal distance
BUCKLE = 0.05            # ligand height, alternating in sign
D_REF = 0.20             # distance at which the hopping equals t
DECAY = 3.5              # hopping falls as distance**(-DECAY)
T_HOP = 1.0
SPLIT = 3.0              # majority-minority splitting on the metal
E_LIGAND = -4.0          # ligand level, metal majority level = 0
N_ORB = 3 * N
N_EL = 5 * N             # filled ligands plus one electron per metal
ETA = np.array([(-1) ** b for b in range(N)])
METAL = np.array([[i * A_LAT, 0.0] for i in range(N)])
LIGAND = np.array([[(b + 0.5) * A_LAT, ETA[b] * BUCKLE] for b in range(N)])
LIG_Y = ("ligand", P, 1)
MET_X = ("metal", P, 0)
COORDS = {"ligand across chain": LIG_Y, "metal 1 along chain": MET_X}


def matrix(t=T_HOP, metal=METAL, ligand=LIGAND, moved=None):
    """Spin-independent Hamiltonian, or its derivative if moved is given."""
    h = np.zeros((N_ORB, N_ORB))
    for b in range(N):
        cols = slice(N + 2 * b, N + 2 * b + 2)
        for m in (b, (b + 1) % N):
            r = ligand[b] - metal[m]
            r[0] -= N * A_LAT * np.round(r[0] / (N * A_LAT))
            d = np.linalg.norm(r)
            if moved is None:
                block = t * (D_REF / d) ** DECAY * r / d
            else:
                kind, index, axis = moved
                sign = (kind == "ligand" and index == b) * 1.0
                sign -= (kind == "metal" and index == m) * 1.0
                unit = np.eye(2)[axis]
                block = sign * t * D_REF ** DECAY * (
                    unit / d ** (DECAY + 1)
                    - (DECAY + 1) * r * r[axis] / d ** (DECAY + 3))
            h[m, cols] = block
            h[cols, m] = block
    if moved is None:
        h[range(N, N_ORB), range(N, N_ORB)] = E_LIGAND
    return h


def solve(spins, t=T_HOP, split=SPLIT, metal=METAL, ligand=LIGAND):
    """Energies, spin-resolved density matrices and gaps of collinear states."""
    spins = np.atleast_2d(spins)
    h = np.tile(matrix(t, metal, ligand), (len(spins), 2, 1, 1))
    for k, sigma in enumerate((1, -1)):
        for i in range(N):
            h[:, k, i, i] += split * (1 - sigma * spins[:, i]) / 2
    eig, vec = np.linalg.eigh(h)
    levels = np.sort(eig.reshape(len(spins), -1), axis=1)
    gap = levels[:, N_EL] - levels[:, N_EL - 1]
    assert gap.min() > 0.1
    middle = (levels[:, N_EL] + levels[:, N_EL - 1]) / 2
    occ = (eig < middle[:, None, None]).astype(float)
    rho = (vec * occ[:, :, None, :]) @ np.swapaxes(vec, -1, -2)
    return levels[:, :N_EL].sum(axis=1), rho, gap


def force(rho, coord, t=T_HOP, ligand=LIGAND):
    return -np.einsum("csij,ij->c", rho,
                      matrix(t, METAL, ligand, moved=coord))


def combine(table, i, j):
    """Signed sum over spins i, j for each background; entry 0 is all up."""
    m = np.moveaxis(table.reshape((2,) * N), (i, j), (0, 1))
    return (m[0, 0] - m[0, 1] - m[1, 0] + m[1, 1]).ravel()


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


# ---- symbolic test: which terms of a general spin energy survive ----
S = sp.Symbol("S", positive=True)
back = sp.symbols("s3 s4")
tensor = {p: sp.Matrix(3, 3, sp.symbols(f"J{p[0]}{p[1]}_0:9"))
          for p in itertools.combinations(range(4), 2)}
field = [sp.Matrix(sp.symbols(f"h{i}_0:3")) for i in range(4)]
onsite = sp.symbols("A0:4")
biq, four_a, four_b = sp.symbols("B Ka Kb")
total = 0
for s1, s2 in itertools.product((1, -1), repeat=2):
    v = [sp.Matrix([0, 0, S * s]) for s in (s1, s2, *back)]
    en = sum((v[i].T * g * v[j])[0] for (i, j), g in tensor.items())
    en += sum(field[i].dot(v[i]) + onsite[i] * v[i][2] ** 2 for i in range(4))
    en += biq * v[0].dot(v[1]) ** 2
    en += four_a * v[0].dot(v[1]) * v[2].dot(v[3])
    en += four_b * v[0].dot(v[2]) * v[1].dot(v[3])
    total += s1 * s2 * en
expected = (4 * S ** 2 * tensor[(0, 1)][2, 2]
            + 4 * S ** 4 * (four_a + four_b) * back[0] * back[1])
assert sp.expand(total - expected) == 0

# ---- all collinear states of the electronic chain ----
ALL = np.array(list(itertools.product((1, -1), repeat=N)))
energy, rho_all, gap_all = solve(ALL)
forces = {name: force(rho_all, c) for name, c in COORDS.items()}
J12 = combine(energy, P, Q)[0] / (4 * SPIN ** 2)
four = np.ones((4, N), int)
four[:, [P, Q]] = [[1, 1], [1, -1], [-1, 1], [-1, -1]]
weight = four[:, P] * four[:, Q]


def lookup(table, spins):
    return table.reshape((2,) * N)[tuple((1 - np.asarray(spins)) // 2)]


angle = 180 - 2 * np.degrees(np.arctan(BUCKLE / (A_LAT / 2)))
print("MODEL: rough manganite-like regime, round parameters")
print(f"metal spacing {A_LAT} nm, ligand height {BUCKLE} nm, "
      f"bond angle {angle:.1f} deg")
print(f"hopping {T_HOP} eV at {D_REF} nm, decay power {DECAY}, spin {SPIN}")
print(f"exchange splitting {SPLIT} eV, ligand level {E_LIGAND} eV")
show("smallest gap of the 256 states", gap_all.min(), "eV", 3)
show("J_12 from four energies", 1e3 * J12, "meV")

# ---- four forces, their parts, and two independent roads to dJ/du ----


def tilted_derivative(coord, t):
    """dJ_12/du from forces with both spins tilted by +-alpha."""
    alpha, result = 0.2, 0.0
    h0, dh = matrix(t), matrix(t, moved=coord)
    for s1, s2 in itertools.product((1, -1), repeat=2):
        mixed = 0.0
        for a, b in itertools.product((1, -1), repeat=2):
            theta = np.zeros(N)
            theta[P] = (1 - s1) * np.pi / 2 + a * alpha
            theta[Q] = (1 - s2) * np.pi / 2 + b * alpha
            pad = np.zeros(2 * N)
            c = np.diag(np.r_[SPLIT * (1 - np.cos(theta)) / 2, pad])
            d = np.diag(np.r_[SPLIT * (1 + np.cos(theta)) / 2, pad])
            o = np.diag(np.r_[-SPLIT * np.sin(theta) / 2, pad])
            vec = np.linalg.eigh(np.block([[h0 + c, o], [o, h0 + d]]))[1]
            up, down = vec[:N_ORB, :N_EL], vec[N_ORB:, :N_EL]
            f = -np.sum(up * (dh @ up)) - np.sum(down * (dh @ down))
            mixed += a * b * f
        result -= s1 * s2 * mixed / (4 * np.sin(alpha) ** 2) / 4 / SPIN ** 2
    return result


slope, pair_slope = {}, {}
step = 1e-4
for name, coord in COORDS.items():
    table = forces[name]
    f4 = np.array([lookup(table, s) for s in four])
    slope[name] = -np.sum(weight * f4) / (4 * SPIN ** 2)
    parts = [f4.mean(), np.mean(four[:, P] * f4),
             np.mean(four[:, Q] * f4), np.mean(weight * f4)]
    e_side = []
    for sign in (1, -1):
        geo = {"metal": METAL.copy(), "ligand": LIGAND.copy()}
        geo[coord[0]][coord[1], coord[2]] += sign * step
        e_side.append(solve(four, **geo)[0])
    f_num = -(e_side[0] - e_side[1]) / (2 * step)
    assert np.allclose(f_num, f4, atol=1e-4)
    by_energy = (np.sum(weight * (e_side[0] - e_side[1]))
                 / (2 * step) / (4 * SPIN ** 2))
    assert abs(by_energy / slope[name] - 1) < 1e-3
    # every pair constant from its own four states
    g = np.zeros((N, N))
    for i, j in itertools.combinations(range(N), 2):
        g[i, j] = g[j, i] = -combine(table, i, j)[0] / (4 * SPIN ** 2)
    pair_slope[name] = g
    for part, site, other in ((parts[1], P, Q), (parts[2], Q, P)):
        rest = sum(g[site, k] for k in range(N) if k not in (site, other))
        assert abs(part + SPIN ** 2 * rest) < 0.02 * abs(parts[3])
    tilt = tilted_derivative(coord, T_HOP)
    err_full = abs(tilt / slope[name] - 1)
    half = solve(four, t=T_HOP / 2)[1]
    slope_half = -np.sum(weight * force(half, coord, T_HOP / 2)) / 4 / SPIN ** 2
    err_half = abs(tilted_derivative(coord, T_HOP / 2) / slope_half - 1)
    assert err_full < 0.02 and err_half < err_full / 20
    print(f"COORDINATE: {name}")
    print(" forces ++ +- -+ -- (meV/nm):",
          " ".join(f"{1e3 * x + 0.0:.3f}" for x in f4))
    print(" parts A B C D (meV/nm):",
          " ".join(f"{1e3 * x + 0.0:.3f}" for x in parts))
    print(f" dJ_12/du from forces: {1e3 * slope[name]:.4f} meV/nm"
          f" = {1e2 * slope[name]:.4f} meV/angstrom")
    show(" dJ_12/du from energy differences", 1e3 * by_energy, "meV/nm", 6)
    show(" dJ_12/du from tilted spins", 1e3 * tilt, "meV/nm", 6)
    show(" dJ_01/du of the neighbouring bond", 1e3 * g[P - 1, P], "meV/nm")

# ---- four-spin remainder: spread over backgrounds and its scaling ----


def spread(t, split):
    rho = solve(ALL, t=t, split=split)[1]
    values = -combine(force(rho, LIG_Y, t), P, Q) / (4 * SPIN ** 2)
    return values.std(), values.std() / abs(values.mean())


power = np.log(spread(0.4, SPLIT)[0] / spread(0.3, SPLIT)[0]) / np.log(4 / 3)
assert abs(power - 12) < 1.5
print("FOUR-SPIN REMAINDER (ligand coordinate, 64 backgrounds)")
show(" rms spread of dJ/du, splitting 3 eV", 100 * spread(1.0, 3.0)[1], "%", 3)
show(" rms spread of dJ/du, splitting 1.5 eV",
     100 * spread(1.0, 1.5)[1], "%", 3)
show(" power of hopping in the spread", power, "(dimensionless)")

# ---- periodic images: repeat the two spins in every small cell ----
print("CELL SIZE: apparent dJ_12/du (meV/nm), ligand and metal")
cell = {}
for period in (2, 4, 8):
    for name in COORDS:
        value = 0.0
        for s1, s2 in itertools.product((1, -1), repeat=2):
            pattern = np.ones(N, int)
            pattern[P % period::period] = s1
            pattern[Q % period::period] = s2
            value -= s1 * s2 * lookup(forces[name], pattern) / 4 / SPIN ** 2
        cell[period, name] = value
    print(f" {period} metals:", " ".join(
        f"{1e3 * cell[period, n] + 0.0:.4f}" for n in COORDS))
lig, met = COORDS
assert abs(cell[2, met]) < 1e-8 < abs(slope[met])
image_sum = pair_slope[lig][0::2, 1::2].sum()
assert abs(cell[2, lig] / image_sum - 1) < 0.03
for name in COORDS:
    assert abs(cell[4, name] / cell[8, name] - 1) < 0.02

# ---- propagation of independent force errors ----
sigma = 0.010
noise = np.random.default_rng(1).normal(0, sigma, (200000, 4))
noise_slope = (noise @ weight / (4 * SPIN ** 2)).std()
assert abs(noise_slope / (sigma / (2 * SPIN ** 2)) - 1) < 0.02
print(f"force error {1e3 * sigma:.0f} meV/nm gives dJ/du error "
      f"{1e3 * noise_slope:.3f} meV/nm")

# ---- exchange striction in the imposed up-up-down-down state ----
uudd = np.array([1, 1, -1, -1] * (N // 4))
other_domain = np.roll(uudd, 1)
e_uudd, rho_uudd, _ = solve(uudd)
f_lig = np.array([force(rho_uudd, ("ligand", b, 1))[0] for b in range(N)])
f_met = np.array([force(rho_uudd, ("metal", b, 1))[0] for b in range(N)])
assert abs(f_lig.sum() + f_met.sum()) < 1e-9
uniform = f_lig.mean()
change = (np.outer(uudd, uudd) - np.outer(other_domain, other_domain)) / 2
from_pairs = -SPIN ** 2 * np.sum(np.triu(pair_slope[lig] * change, 1))
assert abs(from_pairs / uniform - 1) < 0.02
one_bond = -SPIN ** 2 * slope[lig]
stiffness, charge = 1000.0, -3.0      # eV/nm^2 and ligand charge in e, rough
volume = A_LAT ** 3
shift = uniform / stiffness
to_uc = const.e * 1e-9 / 1e-27 * 100  # e nm / nm^3 to uC/cm^2
pol_ion = charge * shift / volume * to_uc
neel = np.array([1, -1] * (N // 2))
print("STRICTION in the up-up-down-down state")
show(" uniform ligand force, direct", 1e3 * uniform, "meV/nm")
show(" same from all pair constants", 1e3 * from_pairs, "meV/nm")
show(" same from dJ_12/du alone", 1e3 * one_bond, "meV/nm")
print(f" rough stiffness {stiffness:.0f} eV/nm2, ligand charge {charge} e, "
      f"volume {volume:.4f} nm3")
show(" relative displacement, metals fixed along chain", shift, "nm", 3)
print(f" lattice polarization, metals fixed along chain: {pol_ion:.4f} uC/cm2"
      f" = {1e4 * pol_ion:.1f} uC/m2")
show(" energy above Neel state per metal",
     1e3 * (e_uudd[0] - lookup(energy, neel)) / N, "meV")

# ---- size of some effects that the striction estimate leaves out ----
# Not sized here: the forces along the chain also pair the metals, and this
# pairing couples to the ligand shift and can change the polarization strongly.
pop = np.einsum("sii->i", rho_uudd[0])[N:].reshape(N, 2).sum(axis=1)
pol_el = -np.mean(pop * LIGAND[:, 1]) / volume * to_uc
moved_ligand = LIGAND.copy()
moved_ligand[P, 1] += shift
rho_m = solve(four, ligand=moved_ligand)[1]
slope_m = -np.sum(weight * force(rho_m, LIG_Y, ligand=moved_ligand))
slope_m /= 4 * SPIN ** 2
rho_four = solve(four)[1]
moment = rho_four[:, 0, P, P] - rho_four[:, 1, P, P]
m_val = np.arange(SPIN, -SPIN - 1, -1)
s_z = np.diag(m_val)
s_plus = np.diag(np.sqrt(SPIN * (SPIN + 1) - m_val[1:] * (m_val[1:] + 1)), 1)
dot = np.kron(s_z, s_z) + (np.kron(s_plus, s_plus.T)
                           + np.kron(s_plus.T, s_plus)) / 2
lowest = np.linalg.eigvalsh(dot)[0]
assert abs(lowest + SPIN * (SPIN + 1)) < 1e-9
spin_orbit, crystal_field = 0.04, 1.5  # eV, rough
t_scale = 2 * J12 * SPIN * (SPIN + 1) / 3 * const.e / const.k
print("NEGLECTED EFFECTS")
show(" clamped-ion electronic polarization", pol_el, "uC/cm2")
show(" change of dJ/du over the displacement",
     100 * (slope_m / slope[lig] - 1), "%", 3)
print(f" active moment of metal 1 in ++ and +-: {abs(moment[0]):.4f} "
      f"{abs(moment[1]):.4f} mu_B")
print(f" rough spin-orbit {spin_orbit} eV, crystal field {crystal_field} eV")
show(" anisotropic exchange, order of magnitude",
     100 * (spin_orbit / crystal_field) ** 2, "% of J", 2)
print(f" S1.S2 of an isolated pair: quantum {lowest:.3f}, "
      f"classical {-SPIN ** 2:.3f}")
show(" mean-field temperature scale, two neighbours", t_scale, "K", 3)
print("no test failed")
```

Printed output:

```
MODEL: rough manganite-like regime, round parameters
metal spacing 0.39 nm, ligand height 0.05 nm, bond angle 151.2 deg
hopping 1.0 eV at 0.2 nm, decay power 3.5, spin 2.0
exchange splitting 3.0 eV, ligand level -4.0 eV
smallest gap of the 256 states: 2.28 eV
J_12 from four energies: 1.474 meV
COORDINATE: ligand across chain
 forces ++ +- -+ -- (meV/nm): -2106.291 -2425.068 -2425.068 -2101.745
 parts A B C D (meV/nm): -2264.543 -1.136 -1.136 160.525
 dJ_12/du from forces: -40.1313 meV/nm = -4.0131 meV/angstrom
 dJ_12/du from energy differences: -40.1312 meV/nm
 dJ_12/du from tilted spins: -40.1501 meV/nm
 dJ_01/du of the neighbouring bond: 0.4785 meV/nm
COORDINATE: metal 1 along chain
 forces ++ +- -+ -- (meV/nm): 0.000 380.510 0.000 -381.693
 parts A B C D (meV/nm): -0.296 190.551 0.296 -190.551
 dJ_12/du from forces: 47.6377 meV/nm = 4.7638 meV/angstrom
 dJ_12/du from energy differences: 47.6378 meV/nm
 dJ_12/du from tilted spins: 47.6515 meV/nm
 dJ_01/du of the neighbouring bond: -47.64 meV/nm
FOUR-SPIN REMAINDER (ligand coordinate, 64 backgrounds)
 rms spread of dJ/du, splitting 3 eV: 0.0021 %
 rms spread of dJ/du, splitting 1.5 eV: 0.0663 %
 power of hopping in the spread: 11.93 (dimensionless)
CELL SIZE: apparent dJ_12/du (meV/nm), ligand and metal
 2 metals: -39.1789 -0.0000
 4 metals: -40.1313 47.6366
 8 metals: -40.1313 47.6377
force error 10 meV/nm gives dJ/du error 1.250 meV/nm
STRICTION in the up-up-down-down state
 uniform ligand force, direct: 164.3 meV/nm
 same from all pair constants: 164.3 meV/nm
 same from dJ_12/du alone: 160.5 meV/nm
 rough stiffness 1000 eV/nm2, ligand charge -3.0 e, volume 0.0593 nm3
 relative displacement, metals fixed along chain: 0.000164 nm
 lattice polarization, metals fixed along chain: -0.1332 uC/cm2 = -1331.6 uC/m2
 energy above Neel state per metal: 5.837 meV
NEGLECTED EFFECTS
 clamped-ion electronic polarization: -0.02512 uC/cm2
 change of dJ/du over the displacement: -0.139 %
 active moment of metal 1 in ++ and +-: 0.9663 0.9617 mu_B
 rough spin-orbit 0.04 eV, crystal field 1.5 eV
 anisotropic exchange, order of magnitude: 0.071 % of J
 S1.S2 of an isolated pair: quantum -6.000, classical -4.000
 mean-field temperature scale, two neighbours: 68.4 K
no test failed
```
